# The Kerker Factor for an Isolated Metallic Sheet: verification in Python

```python
"""
Result under test: for an isolated two-dimensional free-electron metal with
the Hartree interaction only, at zero temperature and
q <= 2*kF the ideal density-mixing factor is q/(q+q0), q0 = 2*pi*D, and a full step
with the bulk Kerker factor q^2/(q^2+k0^2) removes the fraction q(q+q0)/(q^2+k0^2) of an error, which
vanishes as q -> 0.

Hartree atomic units. q: in-plane wave number; D: density of states per area
(both spins); kF: Fermi wave number; k0: bulk Kerker parameter; L: cell length.
The formulas are compared with a self-consistency loop in which the electron
sheet is diagonalized anew at every step. Density and potential vary along x
only; motion along y is free and is integrated over numerically.
The chemical potential is fixed; the change of the mean density is checked.
"""
import numpy as np
import mpmath as mp
from scipy.linalg import eigh, toeplitz
from scipy.special import expit
from scipy.constants import physical_constants

FERMI_K = 1.0
MU = FERMI_K**2 / 2
TEMPERATURE = 0.05
DOS = 1 / np.pi
Q0 = 2 * np.pi * DOS
K0 = 1.0
TARGET = 1e-3
AMPLITUDE = 1e-9
KY_STEP = 0.04
KY = KY_STEP * np.arange(-90, 91)


def electron_density(potential, length, k_max=2.4):
    """Fourier coefficients 0..M of the density in a potential with modes 1..M."""
    j_max = int(k_max * length / (2 * np.pi))
    k = 2 * np.pi * np.arange(-j_max, j_max + 1) / length
    column = np.zeros(len(k))
    column[1:len(potential) + 1] = potential
    energy, states = eigh(np.diag(k**2 / 2) + toeplitz(column))
    filling = expit((MU - energy[:, None] - KY[None, :]**2 / 2) / TEMPERATURE)
    weight = filling.sum(axis=1) * KY_STEP / np.pi
    matrix = (states * weight) @ states.T
    return np.array([np.trace(matrix, offset=m)
                     for m in range(len(potential) + 1)]) / length


def wave_numbers(length):
    """Nonzero cell wave numbers up to 1 per bohr."""
    return 2 * np.pi * np.arange(1, int(length / (2 * np.pi)) + 1) / length


def dielectric(q):
    return 1 + Q0 / q


def sheet_factor(q):
    return q / (q + Q0)


def kerker_factor(q):
    return q**2 / (q**2 + K0**2)


def plain_factor(q):
    return np.ones_like(q)


def mixing_step(error, q, length, factor, alpha):
    """One true mixing step; error is the departure from the uniform density."""
    output = electron_density(2 * np.pi / q * error, length)[1:]
    return error + alpha * factor(q) * (output - error)


def count_steps(length, factor, alpha):
    q = wave_numbers(length)
    error = np.full(len(q), AMPLITUDE)
    for step in range(1, 1001):
        error = mixing_step(error, q, length, factor, alpha)
        if np.max(np.abs(error)) <= TARGET * AMPLITUDE:
            return step
    raise RuntimeError("mixing did not converge")


# Coulomb kernel from the two-dimensional Fourier integral of 1/r
q_test = 0.5
kernel = float(2 * mp.pi * mp.quadosc(lambda r: mp.besselj(0, q_test * r),
                                      [0, mp.inf], omega=q_test))
assert abs(kernel * q_test / (2 * np.pi) - 1) < 1e-6

# Bare response from diagonalization, below and above 2 kF
print(f"kF = {FERMI_K:.3f} 1/bohr, temperature = {TEMPERATURE:.3f} hartree")
print(f"density of states D = {DOS:.5f} 1/(hartree bohr^2)")
bohr_angstrom = physical_constants["Bohr radius"][0] * 1e10
print(f"q0 = {Q0:.4f} 1/bohr = {Q0 / bohr_angstrom:.4f} 1/angstrom")
print(f"bulk Kerker k0 = {K0:.4f} 1/bohr")
print(f"kernel from integral at q = {q_test} 1/bohr: {kernel:.5f} bohr")
uniform = electron_density(np.zeros(1), 80.0, 5.0)[0]
assert abs(uniform / (FERMI_K**2 / (2 * np.pi)) - 1) < 1e-3
print(f"uniform density = {uniform:.5f} 1/bohr^2")
for mode in (1, 6, 12, 38):
    q = 2 * np.pi * mode / 80.0
    potential = np.zeros(mode)
    potential[-1] = 1e-6
    density = electron_density(potential, 80.0, 5.0)
    ratio = -density[mode] / potential[-1] / DOS
    if q <= 2 * FERMI_K:
        expected, tolerance = 1.0, 2e-3
    else:
        # thermal smearing changes the response by somewhat under one percent
        expected, tolerance = 1 - np.sqrt(1 - (2 * FERMI_K / q)**2), 2e-2
    assert abs(ratio / expected - 1) < tolerance
    assert abs(density[0] - uniform) < 1e-3 * abs(density[mode])
    print(f"response/(-D) at q = {q:.4f} 1/bohr: {ratio:.5f}, formula {expected:.5f}")

q_high = np.linspace(2 * FERMI_K, 50, 100001)
response_high = 1 - np.sqrt(1 - (2 * FERMI_K / q_high)**2)
product_high = (1 + Q0 / q_high * response_high) * sheet_factor(q_high)
print(f"smallest sheet factor*epsilon above 2kF = {product_high.min():.4f}"
      f" at q = {q_high[product_high.argmin()]:.3f} 1/bohr")

# One real mixing step with alpha = 1 measures factor*epsilon for every mode
length = 320.0
q = wave_numbers(length)
start = np.full(len(q), AMPLITUDE)
measured = {}
for name, factor in (("plain", plain_factor), ("kerker", kerker_factor),
                     ("sheet", sheet_factor)):
    after = mixing_step(start, q, length, factor, 1.0)
    measured[name] = 1 - after / start
assert np.max(np.abs(measured["plain"] / dielectric(q) - 1)) < 2e-3
kerker_formula = q * (q + Q0) / (q**2 + K0**2)
assert np.max(np.abs(measured["kerker"] - kerker_formula)) < 2e-3
assert np.max(np.abs(measured["sheet"] - 1)) < 1e-3
crossover = K0**2 / Q0
assert np.array_equal(measured["kerker"] < 1, q < crossover)
assert abs(measured["kerker"][0] / (q[0] * Q0 / K0**2) - 1) < 0.02
print(f"Measured in one step, L = {length:.0f} bohr (fraction of error removed):")
for i in (0, 1, 4, 12, 24, 26, 49):
    print(f"q = {q[i]:.4f} 1/bohr: epsilon {measured['plain'][i]:.3f},"
          f" Kerker {measured['kerker'][i]:.4f}, sheet {measured['sheet'][i]:.4f}")
print(f"long-wave law q*q0/k0^2 at smallest q = {q[0] * Q0 / K0**2:.4f}")
print(f"overdamping below q = k0^2/q0 = {crossover:.4f} 1/bohr")

# Largest bulk Kerker fraction over all q, by scan and by closed form
scan = np.linspace(0.001, 20, 200001)
largest_scan = np.max(kerker_factor(scan) * dielectric(scan))
largest_formula = (1 + np.sqrt(1 + Q0**2 / K0**2)) / 2
assert abs(largest_scan - largest_formula) < 1e-6
print(f"largest Kerker fraction over all q = {largest_scan:.4f}")

# Full loops with the best constant alpha for each factor
print(f"Steps to reduce the error to {TARGET:g} of its start, modes up to 1/bohr:")
counts = {"plain": [], "kerker": [], "sheet": []}
for length in (80.0, 160.0, 320.0):
    q = wave_numbers(length)
    print(f"L = {length:.0f} bohr, smallest q = {q[0]:.5f} 1/bohr")
    for name, factor in (("plain", plain_factor), ("kerker", kerker_factor),
                         ("sheet", sheet_factor)):
        spectrum = factor(q) * dielectric(q)
        alpha = 2 / (spectrum.min() + spectrum.max())
        condition = spectrum.max() / spectrum.min()
        contraction = (condition - 1) / (condition + 1)
        if contraction < TARGET:
            predicted = 1
        else:
            predicted = int(np.ceil(np.log(TARGET) / np.log(contraction)))
        steps = count_steps(length, factor, alpha)
        assert abs(steps - predicted) <= (0 if name == "sheet" else 1)
        counts[name].append(steps)
        print(f"  {name}: alpha {alpha:.4f}, kappa {condition:.2f},"
              f" steps {steps}, predicted {predicted}")
for name in ("plain", "kerker"):
    growth = counts[name][2] / counts[name][0]
    assert 3.5 < growth < 4.5
    print(f"{name}: steps grow by {growth:.2f} when L grows by 4")

# Repeated sheets: sum the three-dimensional Coulomb kernel over normal waves
period = 40.0
normal = 2 * np.pi * np.arange(-200000, 200001) / period


def stacked_kernel(q_value):
    return np.sum(4 * np.pi / (q_value**2 + normal**2)) / period


for q_value in (0.01, 0.05, 0.5):
    closed = 2 * np.pi / q_value / np.tanh(q_value * period / 2)
    summed = stacked_kernel(q_value)
    assert abs(summed / closed - 1) < 1e-4
    print(f"period {period:.0f} bohr, q = {q_value} 1/bohr:"
          f" kernel/(2 pi/q) = {summed * q_value / (2 * np.pi):.4f}")
q_small = 0.001
stack_ideal = 1 / (1 + DOS * stacked_kernel(q_small))
stack_kerker = q_small**2 / (q_small**2 + 2 * Q0 / period)
assert abs(stack_ideal / stack_kerker - 1) < 1e-3
print(f"stack returns to Kerker form with k = {np.sqrt(2 * Q0 / period):.4f} 1/bohr")

print("success")
```

It prints:

```
kF = 1.000 1/bohr, temperature = 0.050 hartree
density of states D = 0.31831 1/(hartree bohr^2)
q0 = 2.0000 1/bohr = 3.7795 1/angstrom
bulk Kerker k0 = 1.0000 1/bohr
kernel from integral at q = 0.5 1/bohr: 12.56637 bohr
uniform density = 0.15916 1/bohr^2
response/(-D) at q = 0.0785 1/bohr: 0.99995, formula 1.00000
response/(-D) at q = 0.4712 1/bohr: 0.99993, formula 1.00000
response/(-D) at q = 0.9425 1/bohr: 0.99976, formula 1.00000
response/(-D) at q = 2.9845 1/bohr: 0.25985, formula 0.25775
smallest sheet factor*epsilon above 2kF = 0.6997 at q = 3.236 1/bohr
Measured in one step, L = 320 bohr (fraction of error removed):
q = 0.0196 1/bohr: epsilon 102.855, Kerker 0.0396, sheet 1.0000
q = 0.0393 1/bohr: epsilon 51.927, Kerker 0.0800, sheet 1.0000
q = 0.0982 1/bohr: epsilon 21.371, Kerker 0.2040, sheet 1.0000
q = 0.2553 1/bohr: epsilon 8.835, Kerker 0.5404, sheet 1.0000
q = 0.4909 1/bohr: epsilon 5.074, Kerker 0.9852, sheet 0.9999
q = 0.5301 1/bohr: epsilon 4.772, Kerker 1.0470, sheet 0.9999
q = 0.9817 1/bohr: epsilon 3.037, Kerker 1.4903, sheet 0.9998
long-wave law q*q0/k0^2 at smallest q = 0.0393
overdamping below q = k0^2/q0 = 0.5000 1/bohr
largest Kerker fraction over all q = 1.6180
Steps to reduce the error to 0.001 of its start, modes up to 1/bohr:
L = 80 bohr, smallest q = 0.07854 1/bohr
  plain: alpha 0.0676, kappa 8.48, steps 30, predicted 30
  kerker: alpha 1.2263, kappa 9.05, steps 32, predicted 32
  sheet: alpha 1.0000, kappa 1.00, steps 1, predicted 1
L = 160 bohr, smallest q = 0.03927 1/bohr
  plain: alpha 0.0364, kappa 17.10, steps 59, predicted 59
  kerker: alpha 1.2734, kappa 18.64, steps 65, predicted 65
  sheet: alpha 1.0000, kappa 1.00, steps 1, predicted 1
L = 320 bohr, smallest q = 0.01963 1/bohr
  plain: alpha 0.0189, kappa 33.87, steps 117, predicted 117
  kerker: alpha 1.3070, kappa 37.60, steps 130, predicted 130
  sheet: alpha 1.0000, kappa 1.00, steps 1, predicted 1
plain: steps grow by 3.90 when L grows by 4
kerker: steps grow by 4.06 when L grows by 4
period 40 bohr, q = 0.01 1/bohr: kernel/(2 pi/q) = 5.0665
period 40 bohr, q = 0.05 1/bohr: kernel/(2 pi/q) = 1.3130
period 40 bohr, q = 0.5 1/bohr: kernel/(2 pi/q) = 1.0000
stack returns to Kerker form with k = 0.3162 1/bohr
success
```
